\section*{Helium conduction and radiation from a wafer during a spike anneal}

\section*{Problem}

In a spike anneal a silicon wafer is heated quickly to a peak temperature and allowed to cool at once. Take a wafer at $T_h=1323$ K (1050 $^\circ$C) facing a plate at $T_c=323$ K across a gap $L=1$ mm filled with helium at 760 Torr. Near and above room temperature the conductivity of helium is roughly
\begin{equation}
k(T)=k_0\left(\frac{T}{T_0}\right)^{s},\qquad k_0=0.15\ \mathrm{W/(m\,K)},\quad T_0=300\ \mathrm{K},\quad s=0.7 .
\label{eq:k}
\end{equation}
The wafer is 775 $\mu$m thick and has emissivity $\varepsilon=0.7$ on both faces. Its density is 2.33 g/cm$^3$ and its specific heat, when hot, about 0.95 J/(g K). All material data are rough typical values.

\begin{enumerate}
\item[(a)] Estimate the heat flux through the helium in one line, then allow for the variation of $k$ across the gap.
\item[(b)] Does the flux depend on the gas pressure?
\item[(c)] Compare the flux with the radiation from the wafer. At what gap, and at what wafer temperature, are the two equal?
\item[(d)] How much faster does the wafer fall 50 K from its peak?
\item[(e)] Which neglected effects matter?
\end{enumerate}

\section*{Solution}

\subsection*{(a) The conductive flux}

Let $z$ run from the wafer to the plate, and count heat flux $q$ as positive in that direction. The gap is much narrower than the wafer, so the problem is one-dimensional. The gas is taken to be at rest and in a steady state, two assumptions examined in part (e).

For an estimate, use the conductivity at the mean wall temperature, 823 K, where (\ref{eq:k}) gives $0.304$ W/(m K):
\begin{equation}
q\approx k(823\ \mathrm{K})\,\frac{T_h-T_c}{L}
=0.304\times\frac{1000}{10^{-3}}\ \mathrm{W/m^2}
=30.4\ \mathrm{W/cm^2}.
\end{equation}
The conductivity at 300 K would have given 15.0 W/cm$^2$, half as much. The gas must be described at its own temperature.

To improve the estimate, start from Fourier's law, $q=-k(T)\,dT/dz$. In a steady state no heat accumulates in the gas, so $q$ is the same at every $z$. Multiplying by $dz$ and integrating across the gap gives
\begin{equation}
qL=-\int_{T_h}^{T_c}k(T)\,dT=\int_{T_c}^{T_h}k(T)\,dT .
\label{eq:int}
\end{equation}
Inserting (\ref{eq:k}) and integrating the power of $T$,
\begin{equation}
q=\frac{k_0T_0}{(s+1)L}\left[\left(\frac{T_h}{T_0}\right)^{s+1}-\left(\frac{T_c}{T_0}\right)^{s+1}\right].
\label{eq:q}
\end{equation}
With the numbers,
\begin{equation}
q=\frac{0.15\times300}{1.7\times10^{-3}}\,(12.46-1.13)\ \mathrm{W/m^2}
=30.0\ \mathrm{W/cm^2}.
\end{equation}
A finite-difference solution of the heat equation with variable $k$ also gives 30.0 W/cm$^2$.

The one-line estimate is so close because (\ref{eq:int}) contains the average of $k$ over temperature. For $0<s<1$ the curve $k(T)$ bends downwards, so its average lies below its value at the midpoint; that is why 30.4 exceeds 30.0. The curvature is slight and so is the difference.

Integrating from the wafer only to $z=L/2$ gives half of (\ref{eq:int}). Hence $T^{s+1}$ at mid-gap is the mean of its two wall values, and the temperature there is 926 K, not 823 K. Hot gas conducts better and needs a smaller gradient to carry the same flux, so 60\% of the temperature drop lies in the half of the gap next to the plate.

\subsection*{(b) The role of pressure}

A relaxation-time model shows what pressure does. Let $m$ be the atomic mass, $n$ the number density, $p=nk_BT$ the uniform pressure, and $x=mv^2/(2k_BT)$. The local Maxwell distribution is
\begin{equation}
f_0=n\left(\frac{m}{2\pi k_BT}\right)^{3/2}e^{-x}.
\end{equation}
At fixed velocity its logarithm changes with $z$ for three reasons: $n\propto1/T$ contributes $-T'/T$, the prefactor contributes $-\tfrac32T'/T$, and the exponent contributes $+x\,T'/T$, where $T'=dT/dz$. Therefore
\begin{equation}
\frac{\partial f_0}{\partial z}=\left(x-\tfrac52\right)\frac{T'}{T}f_0 .
\end{equation}
Suppose that collisions restore $f_0$ at the rate $1/\tau$. To first order in the gradient, $v_z\,\partial f_0/\partial z=-f_1/\tau$, so the correction to $f_0$ is
\begin{equation}
f_1=-\tau v_z\left(x-\tfrac52\right)\frac{T'}{T}f_0 .
\label{eq:f1}
\end{equation}

The fluxes need averages over $f_0$. By isotropy $v_z^2$ may be replaced by $v^2/3=2k_BTx/(3m)$, and the Maxwell averages are $\langle x\rangle=\frac32$, $\langle x^2\rangle=\frac{15}{4}$ and $\langle x^3\rangle=\frac{105}{8}$. The particle flux is proportional to
\begin{equation}
\left\langle x\left(x-\tfrac52\right)\right\rangle=\tfrac{15}{4}-\tfrac{15}{4}=0,
\end{equation}
as it must be in a gas at rest. Each atom carries energy $k_BTx$, so the heat flux is
\begin{align}
q&=-\tau n\,\frac{T'}{T}\,\frac{2k_BT}{3m}\,k_BT\left\langle x^2\left(x-\tfrac52\right)\right\rangle \nonumber\\
&=-\tau n\,\frac{2k_B^2T}{3m}\left(\frac{105}{8}-\frac{75}{8}\right)T'
=-\frac{5nk_B^2T\tau}{2m}\,T'.
\end{align}
Comparison with Fourier's law gives
\begin{equation}
k=\frac{5\,p\,k_B\tau}{2m}.
\label{eq:bgk}
\end{equation}
In a dilute gas each atom meets others at a rate proportional to $n$. At fixed temperature $\tau\propto1/p$, and the pressure cancels: fewer carriers each travel farther.

Inverting (\ref{eq:bgk}) with $k=0.304$ W/(m K) gives $\tau=0.58$ ns at 823 K and 760 Torr. Multiplied by the mean speed, 2086 m/s, this is an effective free path of 1.21 $\mu$m, about 0.0012 of the gap. It is defined through the conductivity; the mean free path $\lambda$ defined through the viscosity $\eta$ by $\eta=\frac12 nm\bar v\lambda$, with $\bar v$ the mean speed, is about half as long (0.63 $\mu$m for a Prandtl number of 2/3). Many collisions occur on the way across, as Fourier's law requires.

The cancellation weakens when the free path is no longer small, and the first sign is a temperature jump at each wall. Let a fraction $a$ of the arriving energy stream be exchanged for the stream that a wall at temperature $T_w$ would emit; $a$ is the accommodation coefficient. In a Maxwell gas the number of atoms crossing unit area one way per unit time is
\begin{equation}
\Gamma=n\sqrt{\frac{k_BT}{2\pi m}}=\frac{p}{\sqrt{2\pi mk_BT}} .
\end{equation}
Crossing atoms carry on average $k_BT$ in the two transverse motions and $k_BT$ in the normal one, since fast atoms cross more often. The one-way energy flux is thus $2k_BT\,\Gamma=hT$, with $h=2k_B\Gamma$.

The correction (\ref{eq:f1}) is odd in $v_z$, so its contribution to the energy flux, which contains another factor $v_z$, is even. Atoms moving each way therefore supply half of $q$. By the same symmetry they supply half of the particle flux, which is zero, so $\Gamma$ is unchanged. If the gas next to the wafer has temperature $T_g$, and (\ref{eq:f1}) is assumed to hold right up to the wall, the stream reaching the wafer carries $hT_g-q/2$. The net flux is the exchanged part:
\begin{equation}
q=a\left[hT_w-\left(hT_g-\frac q2\right)\right]
\quad\Longrightarrow\quad
T_w-T_g=\frac{2-a}{2a}\,\frac{q}{h}.
\label{eq:jump}
\end{equation}
Here $h$ is evaluated at the wall temperature, which is adequate for small jumps. The assumption that (\ref{eq:f1}) holds up to the wall makes (\ref{eq:jump}) an underestimate: solving the relaxation-time equation through the wall layer gives jumps about 18\% larger for $a=1$ and 6\% larger for $a=0.3$, which lowers the fluxes below by about 0.15 W/cm$^2$ or less. At the plate the same expression gives the excess of the gas temperature over the plate temperature.

For a rough $a=0.3$ the jumps at 760 Torr are 8.3 K at the wafer and 4.1 K at the plate. Using the gas temperatures at the walls in (\ref{eq:q}) lowers the flux to 29.6 W/cm$^2$. At 100 Torr, where $h$ is 7.6 times smaller, the flux is 27.1 W/cm$^2$, about 10\% below the value without jumps. For this $a$ the pressure matters little between 760 and 100 Torr. The conclusion depends on $a$, which is poorly known and can be smaller for helium: with $a=0.1$ the flux is 28.6 W/cm$^2$ at 760 Torr and 22.2 W/cm$^2$ at 100 Torr.

The opposite limit, in which atoms cross without colliding, can be worked out directly for a small wall difference $\Delta T$ and a common $h$. Measure energy streams from the one emitted at $T_c$. The stream leaving the hot wall is $u=ah\Delta T+(1-a)d$, and the one returning from the cold wall is $d=(1-a)u$. Eliminating $d$,
\begin{equation}
u\left[1-(1-a)^2\right]=ah\Delta T
\;\Rightarrow\; u=\frac{h\Delta T}{2-a},
\qquad q=u-d=au=\frac{a}{2-a}\,h\Delta T .
\end{equation}
Setting the sum of two jumps (\ref{eq:jump}) equal to $\Delta T$ gives the same flux. Since $h\propto p$, conduction in this limit is proportional to pressure and no longer depends on the gap.

\subsection*{(c) Comparison with radiation}

Treat the wafer as grey and opaque, and first let each face look at absorbing surroundings at 323 K. The net loss per face is
\begin{equation}
q_r=\varepsilon\sigma\left(T_h^4-T_c^4\right)=0.7\times17.3\ \mathrm{W/cm^2}=12.1\ \mathrm{W/cm^2},
\label{eq:rad}
\end{equation}
where $\sigma$ is the Stefan--Boltzmann constant. Both faces together lose 24.2 W/cm$^2$. Helium on one face carries 2.47 times the radiation from that face and 1.24 times the radiation from both. It also exceeds the 17.3 W/cm$^2$ that a black face would lose.

A plate that reflects returns part of the radiation. Let its emissivity be $\varepsilon_p$. Of the wafer's emission $\varepsilon\sigma T_h^4$, the plate absorbs a fraction $\varepsilon_p$ on first arrival. The fraction $r=(1-\varepsilon)(1-\varepsilon_p)$ survives a reflection at each surface and arrives again. The total absorbed is
\begin{equation}
\varepsilon\varepsilon_p\sigma T_h^4\,(1+r+r^2+\dots)=\frac{\varepsilon\varepsilon_p\,\sigma T_h^4}{1-r}
=\frac{\varepsilon\varepsilon_p\,\sigma T_h^4}{\varepsilon+\varepsilon_p-\varepsilon\varepsilon_p}.
\end{equation}
The plate's emission absorbed by the wafer has the same form with $T_c$. Subtracting, and dividing numerator and denominator by $\varepsilon\varepsilon_p$,
\begin{equation}
q_{\rm net}=\frac{\sigma(T_h^4-T_c^4)}{1/\varepsilon+1/\varepsilon_p-1}.
\end{equation}
For $\varepsilon_p=0.5$ this is 7.1 W/cm$^2$ instead of 12.1. A reflecting plate thus increases the relative weight of conduction, which does not depend on emissivity.

With the temperatures fixed, (\ref{eq:q}) varies as $1/L$ while the radiation between wide parallel surfaces does not depend on $L$. Conduction therefore equals two-face radiation at
\begin{equation}
L=1.24\times1\ \mathrm{mm}=1.24\ \mathrm{mm}.
\end{equation}
With the gap fixed at 1 mm and the plate at 323 K, equality occurs at a wafer temperature of 1460 K. Both values omit the wall jumps and assume an absorbing plate: the jumps for $a=0.3$ at 760 Torr change them to 1.22 mm and 1450 K, and a plate with $\varepsilon_p=0.5$ to 1.56 mm and about 1620 K. For $T_h\gg T_c$ conduction grows as $T_h^{1.7}$ and radiation as $T_h^4$, so radiation leads above that temperature.

The table compares several cases at the same wall temperatures. The last column is the ratio to the two-face radiation of 24.2 W/cm$^2$. For nitrogen, (\ref{eq:q}) is used with the rough values $k_0=0.026$ W/(m K) and $s=0.75$.

\begin{center}
\begin{tabular}{lcc}
\hline
Gas, gap and pressure & $q$ (W/cm$^2$) & Ratio\\
\hline
He, 1 mm, no wall jumps & 30.0 & 1.24\\
He, 1 mm, 760 Torr, jumps & 29.6 & 1.22\\
He, 1 mm, 100 Torr, jumps & 27.1 & 1.12\\
He, 1.24 mm, no wall jumps & 24.2 & 1.00\\
N$_2$, 1 mm, no wall jumps & 5.5 & 0.23\\
\hline
\end{tabular}
\end{center}

For $a=0.3$, changing the gas matters far more than reducing the pressure from 760 to 100 Torr. This weakens for poor accommodation: with $a=0.02$ the helium flux would fall from about 24 to about 11 W/cm$^2$ over the same pressure range. In nitrogen the same gap adds less than a quarter to the radiative loss.

\subsection*{(d) Cooling from the peak}

The heat capacity per unit wafer area is density times specific heat times thickness,
\begin{equation}
C=2.33\times0.95\times0.0775\ \mathrm{J/(cm^2\,K)}=0.1715\ \mathrm{J/(cm^2\,K)} .
\end{equation}
If the lamps go dark at once and the wafer temperature $T$ is uniform through its thickness, energy balance reads
\begin{equation}
C\frac{dT}{dt}=-\left[2q_r(T)+q(T)\right],
\label{eq:cool}
\end{equation}
where $q_r(T)$ and $q(T)$ are (\ref{eq:rad}) and (\ref{eq:q}) with $T_h$ replaced by $T$. The initial cooling rates are
\begin{equation}
\frac{24.2}{0.1715}=141\ \mathrm{K/s}\ \text{(radiation)},\qquad
\frac{24.2+30.0}{0.1715}=316\ \mathrm{K/s}\ \text{(with helium)}.
\end{equation}
Separating variables in (\ref{eq:cool}) gives the time to fall 50 K,
\begin{equation}
t_{50}=\int_{1273\,\mathrm K}^{1323\,\mathrm K}\frac{C\,dT}{2q_r(T)+q(T)} .
\end{equation}
It is 0.383 s for radiation alone and 0.167 s with helium. Both exceed 50 K divided by the initial rate, because the losses weaken as the wafer cools. Relative to an empty gap and an absorbing plate, helium shortens this part of the spike by a factor of 2.3. With nitrogen in the gap the time is 0.310 s, so replacing nitrogen by helium gains a factor of 1.85. With a reflecting plate of emissivity 0.1 the times are 0.673 s for radiation alone and 0.206 s with helium, a factor of 3.3. The helium also drains heat while the wafer is being heated, so the lamps must supply more power for the same ramp.

\subsection*{(e) What has been left out}

\emph{Lamp afterglow.} Lamps do not go dark at once. Suppose that the wafer is rising at $R=250$ K/s at switch-off and that the absorbed lamp power then decays as $e^{-t/\tau_L}$ with $\tau_L=0.1$ s, both rough values. The initial power covers the losses $Q$ and the ramp, so it is $Q+CR$. While the losses stay close to $Q$,
\begin{equation}
\frac{dT}{dt}\approx R\,e^{-t/\tau_L}-\frac{Q}{C}\left(1-e^{-t/\tau_L}\right).
\end{equation}
The wafer first overshoots. A larger $Q$ lowers the slope at every later time, so helium reduces the overshoot: integration with temperature-dependent losses gives 6.4 K with helium and 10.3 K without. The time from switch-off until the wafer is back down at 1273 K becomes 0.340 s with helium and 0.655 s without. These times include the rise to the new peak. Measured from that peak to 50 K below it, as in part (d), the fall takes 0.26 s with helium and 0.47 s without. This afterglow thus lengthens the helium fall by about 55\%, and helium still shortens the fall by a factor of 1.8 relative to an empty gap, or 1.55 relative to nitrogen. Slower lamps reduce the gain further: for $\tau_L=0.5$ s the fall takes 0.47 s with helium and 0.73 s with an empty gap.

\emph{Unsteady gas.} The thermal diffusivity of the gas at 823 K is $D=k/(\frac52nk_B)=9.88$ cm$^2$/s, where $\frac52nk_B$ is the heat capacity per volume at constant pressure. For constant $D$, the slowest disturbance that vanishes at both walls is $\sin(\pi z/L)$, which decays at the rate $\pi^2D/L^2$. The settling time is 0.10 ms, so the gas follows the wafer closely.

\emph{Buoyancy.} Gravity $g$ acting on the density difference drives a speed of order $u\sim g(\Delta T/T)L^2/\nu$, where $\nu$ is the kinematic viscosity. The heat carried by this flow, relative to conduction, is of order $uL/D$, which is the Rayleigh number. With $\nu=0.7D$ and properties at 823 K it is 0.017, and with properties at the plate temperature about 1. Both lie far below the value of about 1700 at which a uniform horizontal layer heated from below starts to convect, so buoyant transport is small in the 1 mm gap. The number grows as $L^3$ and reaches 17 and about 1100 at 10 mm, where the margin is much smaller. A forced flow of gas through the gap is not considered here.

\emph{Edges.} For a wafer of radius 150 mm the open edge of the gap has an area $2L/R_w=1.3\%$ of the face, where $R_w$ is the radius. For a thin edge the local conductive flux is within 1\% of the one-dimensional value beyond about 1.2 gap widths from the rim and rises above it closer in, so the one-dimensional treatment holds away from the rim but not at it.

\emph{Temperature difference through the wafer.} Let $y$ run from the helium face to the far face, a distance $d$. Heat leaves at $q+q_r$ through the first and $q_r$ through the second, so $k_{\rm Si}\,dT/dy$ is $q+q_r$ at $y=0$ and $-q_r$ at $y=d$. When all layers cool at the same rate, the gradient is linear in $y$, and its mean is half the sum of its end values:
\begin{equation}
T(d)-T(0)=\frac{d}{2k_{\rm Si}}\left[(q+q_r)-q_r\right]=\frac{q\,d}{2k_{\rm Si}}\approx4.6\ \mathrm{K},
\end{equation}
for a rough hot-silicon conductivity of 25 W/(m K). This value applies once the lamps are dark. The plate covers one face, so the lamps heat the other; at switch-off they deliver about 97 W/cm$^2$ and the two faces differ by about 20 K. The uniform-temperature assumption in (\ref{eq:cool}) remains adequate for the mean temperature, but the lamp face peaks about 11 K above the mean and, after instant switch-off, falls 50 K in about 0.13 s.

\emph{Heating of the plate.} An absorbing plate receives $F=30.0+12.1=42.1$ W/cm$^2$. Heat $Q_1$ per unit area released at the surface of a thick solid spreads as half a Gaussian and leaves a surface rise $Q_1/\sqrt{\pi k_pc_pt}$ after time $t$, where $k_p$ is the conductivity and $c_p$ the heat capacity per volume. Adding the contributions of a steady flux,
\begin{equation}
\Delta T_p=\int_0^t\frac{F\,dt'}{\sqrt{\pi k_pc_pt'}}=2F\sqrt{\frac{t}{\pi k_pc_p}} .
\end{equation}
For a metal plate with $k_p=240$ W/(m K) and $c_p=2.4$ J/(cm$^3$ K), this flux, switched on suddenly, gives a rise of 8.1 K in 0.167 s. At the peak of the spike the flux has already been building up for seconds, so the further rise during the 50 K fall is smaller, about 1 K for a thick block and 2.5 K for a plate 10 mm thick. Most of the rise occurs during heating, and over such times the thickness matters. The surface of an uncooled block many centimetres thick has already risen by about 22 K after a 250 K/s ramp from 323 K, and by about 44 K if the ramp includes a 20 s hold at 873 K. An uncooled plate only 10 mm thick rises by about 32 K and 150 K, and the second rise lowers the helium flux from 30.0 to about 27 W/cm$^2$. These four rises assume an absorbing plate and a wafer that stays grey and opaque throughout the ramp; for a plate of emissivity 0.1 they are about 18, 37, 26 and 129 K. A thin plate must therefore be cooled if it is to stay near 323 K.

\subsection*{Relation to a real anneal}

A peak near 1050 $^\circ$C, a 300 mm wafer and a heating ramp of a few hundred kelvin per second are typical of spike annealing. The cold plate 1 mm away is a design choice. With a more distant cold surface the conductive loss falls as $1/L$, to 6.0 W/cm$^2$ at 5 mm and 3.0 W/cm$^2$ at 10 mm, and with absorbing surfaces on both sides the gain over an empty gap shrinks from 2.3 to 1.26 and 1.13. With emissivities of 0.1 for the plate and 0.2 on the lamp side it is still 2.3 at 5 mm and 1.6 at 10 mm. Conduction through helium on the lamp side has been ignored; a surface at 323 K lying 10 mm away on that side would shorten the 0.167 s to 0.158 s. The flux is proportional to $k_0$, so a 10\% error in the conductivity shifts it by 10\%; a flux only 4\% higher moves the equality with two-face radiation from 1460 K to about 1487 K. Films and patterns on a real wafer change its emissivity and hence the radiative side of the comparison. The cooling time with helium depends strongly on the gap (0.11 s at 0.5 mm, 0.23 s at 2 mm). It rises to about 0.20 s for $a=0.1$ at 100 Torr, and likewise if the lamp face looks at a reflecting surface of emissivity 0.2 instead of absorbing surroundings. Two further assumptions matter. With the afterglow assumed above, the fall of 50 K from the peak with helium lengthens from 0.167 to 0.26 s, though only to 0.19 s for $\tau_L=0.02$ s. With a plate of emissivity 0.1, as bare metal can have, it lengthens to 0.21 s, and the gain from helium rises from 2.3 to 3.3. If in addition the lamp face looks at a surface of emissivity 0.2, the times are 1.9 s with an empty gap and 0.26 s with helium, a gain of 7.4 for instant switch-off, which afterglow reduces to 5.4 for $\tau_L=0.1$ s and 3.3 for $\tau_L=0.5$ s; the gain thus depends strongly on how reflective the chamber is and on the lamps. The numerical output below lists the inputs and the main results; several side estimates quoted above are not included in it.

\section*{Calculated quantities}
\begin{verbatim}
Wafer, plate temperature: 1323, 323 K
Gap: 1.0 mm; pressure: 760 Torr
Helium k at 300 K: 0.15 W/(m K); exponent 0.7
Helium k at 823 K: 0.304 W/(m K)
Flux using k at 300 K: 15.0 W/cm2
Flux using k at 823 K: 30.4 W/cm2
Integrated helium flux: 30.0 W/cm2
Grid helium flux: 30.0 W/cm2
Mid-gap temperature: 926 K
Nitrogen k at 300 K: 0.026 W/(m K)
Nitrogen exponent: 0.75; flux: 5.5 W/cm2
Relaxation time at 823 K: 0.58 ns
Mean atomic speed: 2086 m/s
Effective mean free path: 1.21 um
Mean free path / gap: 0.00121
Accommodation coefficient: 0.3
Jump at wafer, 760 Torr: 8.3 K
Jump at plate, 760 Torr: 4.1 K
Flux with jumps, 760 Torr: 29.6 W/cm2
Flux with jumps, 100 Torr: 27.1 W/cm2
Wafer emissivity: 0.7
Black radiation, one face: 17.3 W/cm2
Wafer radiation, one face: 12.1 W/cm2
Wafer radiation, two faces: 24.2 W/cm2
To plate of emissivity 0.5: 7.1 W/cm2
Helium / one-face radiation: 2.47
Helium / two-face radiation: 1.24
Gap for equality with two faces: 1.24 mm
Wafer T for equality at 1 mm: 1460 K
Wafer thickness: 775 um
Silicon density: 2.33 g/cm3
Silicon specific heat: 0.95 J/(g K)
Wafer heat capacity: 0.1715 J/(cm2 K)
Initial cooling, radiation: 141 K/s
Initial cooling, with He: 316 K/s
Time to fall 50 K, radiation: 0.383 s
Time to fall 50 K, with He: 0.167 s
Heating ramp: 250 K/s; lamp decay: 0.1 s
Fall time with lamp, radiation: 0.655 s
Fall time with lamp and He: 0.340 s
Lamp overshoot, radiation: 10.3 K
Lamp overshoot, with He: 6.4 K
Gas thermal diffusivity: 9.88 cm2/s
Gas settling time: 0.103 ms
Prandtl number: 0.7; Rayleigh number: 0.0174
Wafer radius: 150 mm
Gap edge area / face area: 1.33 percent
Silicon k when hot: 25 W/(m K)
Difference through wafer: 4.6 K
Plate thickness: 10 mm
Plate k: 240 W/(m K)
Plate heat capacity: 2.4 J/(cm3 K)
Heat load on plate: 42.1 W/cm2
Plate surface rise in 0.167 s: 8.1 K
\end{verbatim}
